# Half the degenerate quantum capacitance in a two-valley monolayer: test program

```python
"""Density at which the quantum capacitance of a monolayer is half its
degenerate value.  Result under test, for independent electrons:
    n_half = g kT ln 2,   g = 2 m / (pi hbar^2),   reached at mu = 0.
m: valley mass; two valleys, two spins each; mu: chemical potential measured
from the band edge; g: density of states per area; C_Q = e^2 dn/dmu.
Internal units: eV and nm.  Material parameters are rough typical values
for monolayer MoS2 between hafnium oxide and silicon dioxide.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, j0

# ---------- inputs ----------
mass_ratio = 0.5
temperature = 300.0
hot_temperature = 358.0
eot_nm = 1.0               # equivalent oxide thickness
kappa_sio2 = 3.9
kappa_hfo2 = 20.0
spin_splitting = 0.003     # eV
side_valley_offset = 0.15  # eV
side_valley_mass = 0.6     # six valleys, one spin state each
gap = 1.8                  # eV
barrier = 1.5              # eV, channel to oxide
tunnel_mass = 0.2

e = const.e
kB = const.k / e
kT = kB * temperature
hbar2_over_m0 = const.hbar**2 / const.m_e / e * 1e18      # eV nm^2
hbar2_over_m = hbar2_over_m0 / mass_ratio
to_cm2 = 1e14                                          # nm^-2 to cm^-2
to_uF = e * 1e18 * 100                # 1/(eV nm^2) to uF/cm^2

# ---------- derived formulas ----------
g = 2 / (np.pi * hbar2_over_m)
n_half = g * kT * np.log(2)

# ---------- direct sum over the states of a periodic square ----------
side = 60.0
k_axis = 2 * np.pi / side * np.arange(-45, 46)
k_squared = k_axis[:, None]**2 + k_axis[None, :]**2
box_energy = 0.5 * hbar2_over_m * k_squared


def box_density(mu, thermal=kT):
    return 4 * expit((mu - box_energy) / thermal).sum() / side**2


def slope(density, mu, step=1e-4):
    return (density(mu + step) - density(mu - step)) / (2 * step)


def density_at_slope(density, target):
    mu = brentq(lambda u: slope(density, u) - target, -0.15, 0.15)
    return mu, density(mu)


box_plateau = slope(box_density, 15 * kT)
box_mu, box_n = density_at_slope(box_density, box_plateau / 2)
assert abs(box_plateau / g - 1) < 1e-4
assert abs(box_mu) < 1e-3 * kT
assert abs(box_n / n_half - 1) < 5e-4

# capacitance as a function of density
for mu in (-3 * kT, -kT, 0.5 * kT, 2 * kT, 4 * kT):
    law = 1 - np.exp(-box_density(mu) / (g * kT))
    assert abs(slope(box_density, mu) / box_plateau / law - 1) < 5e-4

# proportionality to temperature
kT_hot = kB * hot_temperature


def hot_density(mu):
    return box_density(mu, kT_hot)


hot_plateau = slope(hot_density, 15 * kT_hot)
_, n_hot = density_at_slope(hot_density, hot_plateau / 2)
assert abs(n_hot / n_half / (hot_temperature / temperature) - 1) < 1e-3

# ---------- band-structure effects left out ----------
def band_density(mu, dos, offset):
    return dos * kT * np.logaddexp(0, (mu - offset) / kT)


def split_density(mu):
    return (band_density(mu, g / 2, 0)
            + band_density(mu, g / 2, spin_splitting))


g_side = 6 * side_valley_mass / (2 * np.pi * hbar2_over_m0)


def side_density(mu):
    return band_density(mu, g, 0) + band_density(mu, g_side, side_valley_offset)


def nonparabolic_density(mu):
    # two-band dispersion E(1 + E/gap) = hbar^2 k^2 / 2m
    def integrand(energy):
        return g * (1 + 2 * energy / gap) * expit((mu - energy) / kT)
    return quad(integrand, 0, 1.2, epsabs=1e-12, epsrel=1e-11, limit=200)[0]


shift = {}
for name, density in (("spin splitting", split_density),
                      ("side valleys", side_density),
                      ("nonparabolicity", nonparabolic_density)):
    shift[name] = 100 * (density_at_slope(density, g / 2)[1] / n_half - 1)
    assert abs(shift[name]) < 10
# holes: same density of states assumed for the valence band
n_holes = g * kT * np.log1p(np.exp(-gap / kT))

# ---------- first-order exchange at finite temperature ----------
# lengths in units of lam = sqrt(hbar^2 / (m kT)); energies in K / lam
nodes, weights = np.polynomial.legendre.leggauss(400)
s_grid = 15 * (nodes + 1)
s_weight = 15 * weights


def exchange_energy(y):
    """Exchange free energy per area; y is density times lam^2."""
    eta = np.log(np.expm1(np.pi * y / 2))
    x_max = np.sqrt(2 * (eta + 40))
    x = 0.5 * x_max * (nodes + 1)
    w = 0.5 * x_max * weights
    occupied = w * x * expit(eta - x**2 / 2) / (2 * np.pi)
    density_matrix = j0(np.outer(s_grid, x)) @ occupied
    return -4 * np.pi * np.sum(s_weight * density_matrix**2)


def exchange_curvature(y):
    h = 0.01 * y
    return (exchange_energy(y + h) - 2 * exchange_energy(y)
            + exchange_energy(y - h)) / h**2


def scaled_density(eta):
    return 2 / np.pi * np.logaddexp(0, eta)


classical = -np.pi**1.5 / 4
assert abs(exchange_curvature(scaled_density(-8.0)) / classical - 1) < 0.01
cold = -4 * (2 * 25.0)**1.5 / (3 * np.pi**2)
# tolerance covers the thermal correction, of order (kT/E_F)^2 with a log
assert abs(exchange_energy(scaled_density(25.0)) / cold - 1) < 0.02

lam = np.sqrt(hbar2_over_m / kT)
kappa_mean = (kappa_sio2 + kappa_hfo2) / 2
K = e / (4 * np.pi * const.epsilon_0 * kappa_mean) * 1e9      # eV nm
dmu_ideal = 1 / slope(box_density, 0.0)
dmu_exchange = K * lam * exchange_curvature(n_half * lam**2)

# ---------- gate stack ----------
C_deg = g * to_uF
C_half = slope(box_density, box_mu) * to_uF
C_ox = kappa_sio2 * const.epsilon_0 / (eot_nm * 1e-9) * 100
C_gate = 1 / (1 / C_ox + 1 / C_half)
C_gate_x = 1 / (1 / C_ox + (dmu_ideal + dmu_exchange) / to_uF)
thickness = eot_nm * kappa_hfo2 / kappa_sio2
sheet_charge = e * n_half * 1e18                              # C/m^2
field = sheet_charge / (kappa_hfo2 * const.epsilon_0)         # V/m
drop = field * thickness * 1e-9
assert drop < barrier


def decay(z):
    height = barrier - drop * z / thickness
    return np.sqrt(2 * tunnel_mass * height / hbar2_over_m0)


wkb = np.exp(-2 * quad(decay, 0, thickness)[0])

# ---------- output ----------
print(f"Valley mass: {mass_ratio} electron masses")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Density of states g: {g * to_cm2:.4e} cm^-2 eV^-1")
print(f"g kT: {g * kT * to_cm2:.4e} cm^-2")
print(f"ln 2: {np.log(2):.5f}")
print(f"Degenerate capacitance: {C_deg:.2f} uF/cm2")
print(f"Half-value capacitance, state sum: {C_half:.2f} uF/cm2")
print(f"Half-value density, formula: {n_half * to_cm2:.4e} cm^-2")
print(f"Half-value density, formula: {n_half * to_cm2 * 1e4:.4e} m^-2")
print(f"Half-value density, state sum: {box_n * to_cm2:.4e} cm^-2")
print(f"Chemical potential, state sum: {box_mu * 1e3:.4f} meV")
print(f"Side of periodic square: {side:.0f} nm")
print(f"Density at {hot_temperature:.0f} K: {n_hot * to_cm2:.4e} cm^-2")
print(f"Density for 90 % of C_deg: {g*kT*np.log(10)*to_cm2:.4e} cm^-2")
print(f"Equivalent oxide thickness: {eot_nm:.1f} nm")
print(f"Relative permittivity, HfO2: {kappa_hfo2:.1f}")
print(f"Relative permittivity, SiO2: {kappa_sio2:.1f}")
print(f"Physical HfO2 thickness: {thickness:.2f} nm")
print(f"Oxide capacitance: {C_ox:.3f} uF/cm2")
print(f"Oxide and C_Q in series: {C_gate:.3f} uF/cm2")
print(f"Sheet charge: {sheet_charge * 100:.3f} uC/cm2")
print(f"Oxide field: {field * 1e-8:.3f} MV/cm")
print(f"Oxide voltage drop: {drop:.3f} V")
print(f"Tunnel barrier: {barrier:.1f} eV")
print(f"Tunnel mass: {tunnel_mass:.1f} electron masses")
print(f"WKB tunnelling factor: {wkb:.1e}")
print(f"Spin splitting: {spin_splitting * 1e3:.0f} meV")
print(f"Side-valley offset: {side_valley_offset:.2f} eV")
print(f"Side-valley mass: {side_valley_mass:.1f} electron masses")
print(f"Band gap: {gap:.1f} eV")
for name, value in shift.items():
    print(f"Density shift from {name}: {value:+.2f} %")
print(f"Hole density at half value: {n_holes * to_cm2:.1e} cm^-2")
print(f"Mean permittivity for exchange: {kappa_mean:.2f}")
print(f"Thermal length lam: {lam:.3f} nm")
print(f"dmu/dn, independent electrons: {dmu_ideal:.4f} eV nm2")
print(f"dmu/dn, first-order exchange: {dmu_exchange:.4f} eV nm2")
print(f"Exchange / independent: {dmu_exchange / dmu_ideal:.3f}")
print(f"Series value with exchange: {C_gate_x:.3f} uF/cm2")
print("OK")
```

It prints:

```
Valley mass: 0.5 electron masses
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Density of states g: 4.1773e+14 cm^-2 eV^-1
g kT: 1.0799e+13 cm^-2
ln 2: 0.69315
Degenerate capacitance: 66.93 uF/cm2
Half-value capacitance, state sum: 33.46 uF/cm2
Half-value density, formula: 7.4854e+12 cm^-2
Half-value density, formula: 7.4854e+16 m^-2
Half-value density, state sum: 7.4854e+12 cm^-2
Chemical potential, state sum: -0.0003 meV
Side of periodic square: 60 nm
Density at 358 K: 8.9326e+12 cm^-2
Density for 90 % of C_deg: 2.4866e+13 cm^-2
Equivalent oxide thickness: 1.0 nm
Relative permittivity, HfO2: 20.0
Relative permittivity, SiO2: 3.9
Physical HfO2 thickness: 5.13 nm
Oxide capacitance: 3.453 uF/cm2
Oxide and C_Q in series: 3.130 uF/cm2
Sheet charge: 1.199 uC/cm2
Oxide field: 0.677 MV/cm
Oxide voltage drop: 0.347 V
Tunnel barrier: 1.5 eV
Tunnel mass: 0.2 electron masses
WKB tunnelling factor: 1.8e-12
Spin splitting: 3 meV
Side-valley offset: 0.15 eV
Side-valley mass: 0.6 electron masses
Band gap: 1.8 eV
Density shift from spin splitting: +0.06 %
Density shift from side valleys: -0.76 %
Density shift from nonparabolicity: -2.14 %
Hole density at half value: 6.2e-18 cm^-2
Mean permittivity for exchange: 11.95
Thermal length lam: 2.428 nm
dmu/dn, independent electrons: 0.4788 eV nm2
dmu/dn, first-order exchange: -0.2986 eV nm2
Exchange / independent: -0.624
Series value with exchange: 3.324 uF/cm2
OK
```
